# Recrystallization and lifetime of a spherical amorphous pocket: verification in Python

```python
"""
Result under test: a spherical amorphous pocket of N atoms (density n), whose
interface moves inward at constant speed v, obeys
    N(t)**(1/3) = N0**(1/3) - (4 pi n/3)**(1/3) v t,
    lifetime = (3 N0/(4 pi n))**(1/3) / v.
N0: initial atom number; R0: initial radius; t: time.
Units: nm, s, K, eV unless a name says otherwise.
Silicon inputs are rough typical values, not fitted or measured here.
The program also sizes orientation, capillary, pressure and heating effects.
"""
import itertools
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.spatial import ConvexHull, HalfspaceIntersection

k_eV = Boltzmann / elementary_charge
N0 = 5000.0
density = 49.0                 # atoms/nm^3
temperature = 800.0            # K
activation_energy = 2.7        # eV
prefactor = 5.0e15             # nm/s


def planar_speed(T):
    return prefactor * np.exp(-activation_energy / (k_eV * T))


def radius_of(N):
    return (3 * N / (4 * np.pi * density)) ** (1 / 3)


speed = planar_speed(temperature)
R0 = radius_of(N0)
lifetime = R0 / speed
slope = (4 * np.pi * density / 3) ** (1 / 3) * speed


def atoms_left(t):
    return (N0 ** (1 / 3) - slope * t) ** 3


# Count points of a diamond lattice inside the shrinking sphere,
# averaged over random positions of the sphere centre.
cell = (8 / density) ** (1 / 3)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
cells = np.array(list(itertools.product(range(-7, 8), repeat=3)))
sites = cell * (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
rng = np.random.default_rng(4)
fractions = np.array([0.0, 0.25, 0.5, 0.75])
counts = np.zeros(len(fractions))
number_of_centres = 200
for centre in cell * rng.random((number_of_centres, 3)):
    distance = np.linalg.norm(sites - centre, axis=1)
    for i, fraction in enumerate(fractions):
        counts[i] += np.sum(distance < R0 - speed * fraction * lifetime)
counts /= number_of_centres
formula_counts = atoms_left(fractions * lifetime)
# Tolerance covers the sampling noise of the finite set of centres.
assert np.allclose(np.cbrt(counts), np.cbrt(formula_counts), rtol=0.006)

# Integrate the atom balance: loss rate = density * area * speed.
balance = solve_ivp(
    lambda t, N: -density * 4 * np.pi * radius_of(N) ** 2 * speed,
    (0, 0.95 * lifetime), [N0], rtol=1e-9, atol=1e-9,
    t_eval=np.linspace(0, 0.95 * lifetime, 20))
assert balance.success
assert np.allclose(np.cbrt(balance.y[0]), np.cbrt(atoms_left(balance.t)),
                   rtol=1e-5)

# Move a many-faced polyhedron, initially around a unit sphere.
# Each tangent plane advances from the current body at its own speed.
directions = np.array([d for d in itertools.product(range(-3, 4), repeat=3)
                       if np.gcd.reduce(d) == 1], dtype=float)
normals = directions / np.linalg.norm(directions, axis=1)[:, None]


def move_front(face_speeds, dt):
    offsets = np.ones(len(normals))
    t = 0.0
    history = []
    while offsets.min() > 0:
        planes = np.column_stack([normals, -offsets])
        vertices = HalfspaceIntersection(planes, np.zeros(3)).intersections
        history.append((t, ConvexHull(vertices).volume))
        offsets = (vertices @ normals.T).max(axis=0) - face_speeds * dt
        t += dt
        assert t < 4, "front failed to close"
    return np.array(history), t


front_step = 1 / 40.5
isotropic, iso_end = move_front(np.ones(len(normals)), front_step)
iso_root = np.cbrt(isotropic[:, 1] / isotropic[0, 1])
assert np.allclose(iso_root, 1 - isotropic[:, 0], atol=1e-6)
assert isotropic[-1, 0] < 1 < iso_end

# Smooth cubic speed: fastest along 100, slowest along 111.
# Apart from 100 itself, the polyhedron has no faces within 18 degrees of 100,
# so it overstates the cube-root ratio for this speed law. A dense set of
# normals gives about 1.19 relative to a sphere at half the lifetime.
slowest_ratio = 0.05


def relative_speed(unit_normals):
    fourth = np.sum(unit_normals ** 4, axis=-1)
    return slowest_ratio + (1 - slowest_ratio) * (3 * fourth - 1) / 2


face_speeds = relative_speed(normals)
anisotropic, aniso_end = move_front(face_speeds, front_step)
assert anisotropic[-1, 0] < 1 < aniso_end
common = min(len(isotropic), len(anisotropic))
root_ratio = np.cbrt(anisotropic[:common, 1] / isotropic[:common, 1])
ratio_bound = (6 / np.pi) ** (1 / 3)
assert np.all(root_ratio > 1 - 1e-6)
assert np.all(root_ratio < ratio_bound + 1e-6)
middle = int(np.argmin(abs(anisotropic[:common, 0] - 0.5)))
speed_110 = relative_speed(np.array([1, 1, 0]) / np.sqrt(2))

# Capillarity: interface energy released when one atom leaves the pocket.
gamma_SI = 0.4                                    # J/m^2
gamma = gamma_SI * 1e-18 / elementary_charge      # eV/nm^2
bulk_drive = 0.10                                 # eV/atom
thermal_energy = k_eV * temperature


def capillary_drive(R):
    return 2 * gamma / (density * R)


area_loss = 4 * np.pi * (radius_of(N0) ** 2 - radius_of(N0 - 1) ** 2)
assert np.isclose(gamma * area_loss, capillary_drive(R0), rtol=1e-3)


def capillary_factor(R):
    total = bulk_drive + capillary_drive(R)
    return (-np.expm1(-total / thermal_energy)
            / -np.expm1(-bulk_drive / thermal_energy))


capillary_lifetime = quad(lambda R: 1 / (speed * capillary_factor(R)),
                          0, R0)[0]
capillary_limit = 1 / -np.expm1(-bulk_drive / thermal_energy)
assert lifetime / capillary_limit < capillary_lifetime < lifetime

# Misfit pressure from the formula and from minimum elastic energy.
misfit = 0.02
bulk_modulus = 80.0             # GPa, amorphous pocket
shear_modulus = 60.0            # GPa, surrounding crystal
pressure = misfit / (1 / bulk_modulus + 3 / (4 * shear_modulus))
matrix_energy = quad(lambda r: shear_modulus * 6 / r ** 6
                     * 4 * np.pi * r ** 2, 1, np.inf)[0]


def elastic_energy(wall_shift):
    pocket_strain = 3 * wall_shift - misfit
    pocket_energy = 0.5 * bulk_modulus * pocket_strain ** 2 * 4 * np.pi / 3
    return matrix_energy * wall_shift ** 2 + pocket_energy


best = minimize_scalar(elastic_energy, bounds=(0, misfit), method="bounded",
                       options={"xatol": 1e-11})
assert np.isclose(bulk_modulus * (misfit - 3 * best.x), pressure, rtol=1e-4)
activation_fraction = 0.3      # size of negative volume / atomic volume
activation_volume = activation_fraction / density   # nm^3
pressure_work = pressure * 1e9 * activation_volume * 1e-27
pressure_factor = np.exp(pressure_work / (Boltzmann * temperature))

# Regrowth during a linear heating ramp before the anneal begins.
ramp_rate = 50.0               # K/s
ramp_loss = quad(lambda T: planar_speed(T) / ramp_rate,
                 300, temperature, points=[700])[0]

# Scaled times, found from the integrated atom balance.
half_event = solve_ivp(
    lambda t, N: -density * 4 * np.pi * radius_of(N) ** 2 * speed,
    (0, 0.9 * lifetime), [N0], rtol=1e-9, atol=1e-9,
    events=[lambda t, N: N[0] - N0 / 2, lambda t, N: N[0] - N0 / 100])
half_fraction = half_event.t_events[0][0] / lifetime
last_percent_fraction = 1 - half_event.t_events[1][0] / lifetime
assert np.isclose(half_fraction, 1 - 2 ** (-1 / 3), atol=1e-5)
assert np.isclose(last_percent_fraction, 0.01 ** (1 / 3), atol=1e-5)

print(f"Initial atom number: {N0:.0f}")
print(f"Amorphous density: {density:.1f} atoms/nm^3")
print(f"Temperature: {temperature:.0f} K")
print(f"Activation energy: {activation_energy:.2f} eV")
print(f"Speed prefactor: {prefactor:.2e} nm/s")
print(f"Thermal energy kT: {thermal_energy:.5f} eV")
print(f"Interface speed: {speed:.5f} nm/s")
print(f"Initial radius: {R0:.4f} nm")
print(f"Initial cube root of N: {np.cbrt(N0):.4f}")
print(f"Cube-root slope magnitude: {slope:.5f} 1/s")
print(f"Lifetime: {lifetime:.2f} s = {lifetime / 60:.3f} min")
print("t/lifetime, time (s), N formula, N lattice mean, cube root:")
for fraction, expected, counted in zip(fractions, formula_counts, counts):
    print(f"  {fraction:.2f}  {fraction * lifetime:.2f}  {expected:.1f}"
          f"  {counted:.1f}  {np.cbrt(expected):.4f}")
print(f"Time to lose half the atoms / lifetime: {half_fraction:.4f}")
print(f"Time for last 1% of atoms / lifetime: {last_percent_fraction:.4f}")
print(f"Lifetime with 8 N0 atoms: {radius_of(8 * N0) / speed:.2f} s")
print(f"Orientation model, 110/100 speed: {speed_110:.4f}")
print(f"Orientation model, 111/100 speed: {slowest_ratio:.4f}")
print(f"Front closes between t/lifetime: {anisotropic[-1, 0]:.4f}"
      f" and {aniso_end:.4f}")
print(f"Coarse-polyhedron cube-root ratio to isotropic case at t/lifetime"
      f" {anisotropic[middle, 0]:.3f}: {root_ratio[middle]:.4f}")
print(f"Upper bound on cube-root ratio: {ratio_bound:.4f}")
print(f"Interface energy: {gamma_SI:.2f} J/m^2")
print(f"Bulk driving energy: {bulk_drive:.3f} eV/atom")
print(f"Capillary energy at R0: {capillary_drive(R0):.4f} eV/atom")
print(f"Capillary speed factor at R0: {capillary_factor(R0):.4f}")
print(f"Largest capillary speed factor: {capillary_limit:.4f}")
print(f"Lifetime with capillarity: {capillary_lifetime:.2f} s")
print(f"Amorphous volume excess: {100 * misfit:.1f} %")
print(f"Pocket bulk modulus: {bulk_modulus:.0f} GPa")
print(f"Crystal shear modulus: {shear_modulus:.0f} GPa")
print(f"Fully confined misfit pressure: {pressure:.3f} GPa")
print(f"Activation volume: {-activation_volume:.5f} nm^3")
print(f"Pressure speed factor: {pressure_factor:.4f}")
print(f"Lifetime with pressure: {lifetime / pressure_factor:.2f} s")
print(f"Lifetime with pressure and capillarity:"
      f" {capillary_lifetime / pressure_factor:.2f} s")
print(f"Lifetime at {temperature - 10:.0f} K:"
      f" {R0 / planar_speed(temperature - 10):.2f} s")
print(f"Lifetime at {temperature + 10:.0f} K:"
      f" {R0 / planar_speed(temperature + 10):.2f} s")
print(f"Heating rate from 300 K: {ramp_rate:.0f} K/s")
print(f"Radius lost during heating: {ramp_loss:.5f} nm")
print("success")
```

Running it gives:

```
Initial atom number: 5000
Amorphous density: 49.0 atoms/nm^3
Temperature: 800 K
Activation energy: 2.70 eV
Speed prefactor: 5.00e+15 nm/s
Thermal energy kT: 0.06894 eV
Interface speed: 0.04895 nm/s
Initial radius: 2.8989 nm
Initial cube root of N: 17.0998
Cube-root slope magnitude: 0.28872 1/s
Lifetime: 59.23 s = 0.987 min
t/lifetime, time (s), N formula, N lattice mean, cube root:
  0.00  0.00  5000.0  4999.0  17.0998
  0.25  14.81  2109.4  2110.2  12.8248
  0.50  29.61  625.0  624.7  8.5499
  0.75  44.42  78.1  78.2  4.2749
Time to lose half the atoms / lifetime: 0.2063
Time for last 1% of atoms / lifetime: 0.2154
Lifetime with 8 N0 atoms: 118.45 s
Orientation model, 110/100 speed: 0.2875
Orientation model, 111/100 speed: 0.0500
Front closes between t/lifetime: 0.9877 and 1.0123
Coarse-polyhedron cube-root ratio to isotropic case at t/lifetime 0.494: 1.2337
Upper bound on cube-root ratio: 1.2407
Interface energy: 0.40 J/m^2
Bulk driving energy: 0.100 eV/atom
Capillary energy at R0: 0.0352 eV/atom
Capillary speed factor at R0: 1.1223
Largest capillary speed factor: 1.3062
Lifetime with capillarity: 49.16 s
Amorphous volume excess: 2.0 %
Pocket bulk modulus: 80 GPa
Crystal shear modulus: 60 GPa
Fully confined misfit pressure: 0.800 GPa
Activation volume: -0.00612 nm^3
Pressure speed factor: 1.5581
Lifetime with pressure: 38.01 s
Lifetime with pressure and capillarity: 31.55 s
Lifetime at 790 K: 97.23 s
Lifetime at 810 K: 36.52 s
Heating rate from 300 K: 50 K/s
Radius lost during heating: 0.01905 nm
success
```
